# Finite-size correction for vertical charge transitions with frozen ionic polarisation: a program that tests the result

```python
"""Finite-size correction of a vertical charge transition with frozen ions.

Result under test, for charge number q -> q + dq at fixed ionic polarisation:
    E_vertical(isolated) - E_vertical(supercell) = q*dq*C_static + dq**2*C_optical/2
    C = W(isolated) - W(supercell),  W = e^2 * integral n G n
n is a normalised Gaussian charge and G the Green function of the dielectric.
'static' means electrons and ions respond; 'optical' means electrons only.
Supercells carry a uniform neutralising background. Lengths are in nm and
energies in eV. The sheet and its charge are symmetric about z = 0, so only
z > 0 is solved. A medium is the tuple
(in-plane constant, normal constant, constant outside, thickness).
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erf, j1

COUL = sc.e / sc.epsilon_0 * 1e9       # e^2/eps_vacuum in eV nm
STEP = 0.01                          # grid step, nm
INNER = 1.0                          # solved half-height, nm
EDGE = 0.05                          # smoothing length of the sheet faces, nm
WIDTH = 0.15                         # Gaussian standard deviation, nm
THICK = 0.6
LATTICE = 0.36
OPTICAL = (10.0, 5.0, 1.0, THICK)
STATIC = (25.0, 6.0, 1.0, THICK)
Q, DQ = 1, -1


def profile(z, inside, outside, thick):
    shape = 0.5 * (erf((thick / 2 - z) / EDGE) + erf((thick / 2 + z) / EDGE))
    return outside + (inside - outside) * shape


def half_gaussian(z, width, h):
    n = np.exp(-z**2 / (2 * width**2))
    return n * 0.5 / (n.sum() * h)


def response(k, medium, width, wall, h=STEP, carriers=0.0):
    """Return n.G.n along z and the potential at z=0 for each wave number k.

    Admittances are combined from the outer wall inwards; 'wall' is the
    admittance of everything beyond INNER, 'carriers' that of a mobile sheet.
    """
    par_in, perp_in, outside, thick = medium
    count = round(INNER / h)
    centre = (np.arange(count) + 0.5) * h
    face = np.arange(1, count + 1) * h
    par = profile(centre, par_in, outside, thick)
    link = profile(face, perp_in, outside, thick) / h
    n = half_gaussian(centre, width, h)
    outer_link = 2 * link[-1]
    admit = par[-1] * h * k**2 + wall * outer_link / (wall + outer_link)
    load = np.full_like(k, h * n[-1])
    energy = np.zeros_like(k)
    for j in range(count - 1, 0, -1):
        total = admit + link[j - 1]
        energy += load**2 / total
        load = h * n[j - 1] + load * link[j - 1] / total
        admit = par[j - 1] * h * k**2 + admit * link[j - 1] / total
    admit = admit + carriers / 2
    energy += load**2 / admit
    return 2 * energy, load / admit


def shells(length, width, hexagonal=True):
    """Non-zero in-plane wave numbers, their multiplicities, and cell area."""
    cutoff = 4.5 / width
    scale = 2 * np.pi / length * (np.sqrt(4 / 3) if hexagonal else 1.0)
    area = length**2 * (np.sqrt(3) / 2 if hexagonal else 1.0)
    top = int(cutoff * length / (2 * np.pi)) + 2
    m = np.arange(-top, top + 1)
    norm = m[:, None]**2 + m[None, :]**2
    if hexagonal:
        norm = norm + m[:, None] * m[None, :]
    limit = int((cutoff / scale)**2)
    number = np.bincount(norm[norm <= limit])
    index = np.nonzero(number)[0][1:]
    return scale * np.sqrt(index), number[index], area


def w_supercell(length, height, medium, width=WIDTH, hexagonal=True, h=STEP):
    k, number, area = shells(length, width, hexagonal)
    outside = medium[2]
    wall = outside * k * np.tanh(k * (height / 2 - INNER))
    line, _ = response(k, medium, width, wall, h)
    total = np.sum(number * np.exp(-(k * width)**2) * line)
    # zero in-plane wave number: Gauss's law with the uniform background
    count = round(INNER / h)
    centre = (np.arange(count) + 0.5) * h
    face = np.arange(1, count + 1) * h
    flux = h * np.cumsum(half_gaussian(centre, width, h)) - face / height
    density = flux**2 / profile(face, medium[1], outside, medium[3])
    inner = h * (density.sum() - density[-1] / 2)
    outer = height / 3 * (0.5 - INNER / height)**3 / outside
    return COUL / area * (total + 2 * (inner + outer))


def radial_grid(width):
    x, weight = np.polynomial.legendre.leggauss(140)
    t = (x + 1) / 2
    cutoff = 4.5 / width
    return cutoff * t**2, cutoff * t * weight


def w_isolated(medium, width=WIDTH, h=STEP, carriers=0.0):
    k, dk = radial_grid(width)
    line, _ = response(k, medium, width, medium[2] * k, h, carriers)
    return COUL * np.sum(k * dk * np.exp(-(k * width)**2) * line) / (2 * np.pi)


def vertical(static_part, optical_part, q=Q, dq=DQ):
    return q * dq * static_part + 0.5 * dq**2 * optical_part


def c_pair(length, height, static=STATIC, optical=OPTICAL, width=WIDTH, h=STEP):
    return tuple(w_isolated(med, width, h)
                 - w_supercell(length, height, med, width, h=h)
                 for med in (static, optical))


def explicit_mode(k, half, wall, static, optical, q_start, q_end):
    """One Fourier component; x are coordinates of a continuum ionic polarisation.

    Only the optical constant screens; ions are springs with energy x.x/2.
    Returns initial relaxed, final frozen and final relaxed energies, and the
    initial ionic charge divided by the defect charge.
    """
    count = round(half / STEP)
    centre = (np.arange(count) + 0.5) * STEP
    face = np.arange(1, count) * STEP
    par = profile(centre, optical[0], optical[2], optical[3])
    perp = profile(face, optical[1], optical[2], optical[3])
    chi_par = profile(centre, static[0], static[2], static[3]) - par
    chi_perp = profile(face, static[1], static[2], static[3]) - perp
    chi_par, chi_perp = np.maximum(chi_par, 0), np.maximum(chi_perp, 0)
    diff = np.eye(count - 1, count, 1) - np.eye(count - 1, count)
    matrix = diff.T @ ((perp / STEP)[:, None] * diff)
    matrix += np.diag(par * STEP * k**2)
    matrix[-1, -1] += wall / (1 + wall * STEP / (2 * optical[2]))
    source = STEP * half_gaussian(centre, WIDTH, STEP)
    bare_total = source.sum()
    if k == 0:
        source = source - source.mean()
        matrix += STEP                # fixes the free constant only
    green = np.linalg.inv(matrix)
    ions = np.hstack([diff.T * np.sqrt(chi_perp / STEP),
                      np.diag(k * np.sqrt(STEP * chi_par))])
    stiffness = np.eye(ions.shape[1]) + ions.T @ green @ ions
    pull = ions.T @ green @ source
    x_unit = -np.linalg.solve(stiffness, pull)

    def energy(q, x):
        charge = q * source + ions @ x
        return charge @ green @ charge + x @ x     # both halves of the cell

    values = np.array([energy(q_start, q_start * x_unit),
                       energy(q_end, q_start * x_unit),
                       energy(q_end, q_end * x_unit)])
    return values, (ions @ x_unit).sum() / bare_total


def explicit_cell(length, height, q_start, q_end):
    k, number, area = shells(length, WIDTH)
    total, _ = explicit_mode(0.0, height / 2, 0.0, STATIC, OPTICAL,
                             q_start, q_end)
    for kk, mult in zip(k, number):
        part, _ = explicit_mode(kk, height / 2, 0.0, STATIC, OPTICAL,
                                q_start, q_end)
        total = total + mult * np.exp(-(kk * WIDTH)**2) * part
    return COUL / area * total


# Isolated limit and explicit-ion supercells
w0, winf = w_isolated(STATIC), w_isolated(OPTICAL)
limit = vertical(w0, winf)
main = (6 * LATTICE, 3.0)
table = []
for repeat, height in ((6, 2.0), (6, 3.0), (9, 3.0), (12, 4.0)):
    length = repeat * LATTICE
    start, frozen, relaxed = explicit_cell(length, height, Q, Q + DQ)
    c0, cinf = c_pair(length, height)
    raw, shift = frozen - start, vertical(c0, cinf)
    assert abs(raw + shift - limit) < 5e-4
    release = 0.5 * DQ**2 * ((winf - cinf) - (w0 - c0))
    assert abs(frozen - relaxed - release) < 5e-4
    table.append((repeat, height, raw, shift, raw + shift))
c0, cinf = c_pair(*main)

# A second transition, with both charges non-zero
start, frozen, relaxed = explicit_cell(*main, -1, -2)
assert abs(frozen - start + vertical(c0, cinf, -1, -1)
           - vertical(w0, winf, -1, -1)) < 1e-3

# Large periodic cells must extrapolate to the open-boundary solution
sizes = np.array([60.0, 80.0, 100.0, 120.0, 160.0])
large = [vertical(w_supercell(s, s, STATIC), w_supercell(s, s, OPTICAL))
         for s in sizes]
extrapolated = np.polyfit(60.0 / sizes, large, 4)[-1]
assert abs(extrapolated - limit) < 1e-3

# Uniform bulk: direct three-dimensional reciprocal sum
bulk_eps, side = 10.0, 3.0
bulk = (bulk_eps, bulk_eps, bulk_eps, THICK)
g = 2 * np.pi / side * np.arange(-16, 17)
g2 = (g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2).ravel()
g2 = g2[g2 > 1e-9]
direct = COUL / bulk_eps * (1 / (4 * np.pi**1.5 * WIDTH)
                            - np.sum(np.exp(-g2 * WIDTH**2) / g2) / side**3)
solved = w_isolated(bulk) - w_supercell(side, side, bulk, hexagonal=False)
assert abs(solved / direct - 1) < 5e-3
madelung = (direct * bulk_eps * side * 4 * np.pi / COUL
            + 4 * np.pi * WIDTH**2 / side**2)

# Frozen ionic charge: fixed fraction in bulk, vanishing at small k in a sheet
bulk_static = (25.0, 25.0, 25.0, THICK)
_, bulk_ion = explicit_mode(2.0, 1.5, 0.0, bulk_static, bulk, 1, 0)
assert abs(bulk_ion + 1 - bulk_eps / bulk_static[0]) < 1e-8
chi_2d = (STATIC[0] - OPTICAL[0]) * THICK
x_2d = (STATIC[0] - 1) * THICK
sheet_ion = {}
for kk in (0.001, 0.01, 0.1, 1.0, 5.0):
    _, sheet_ion[kk] = explicit_mode(kk, 1.5, kk, STATIC, OPTICAL, 1, 0)
small_k_law = -0.001 * chi_2d / (2 + 0.001 * x_2d)
assert abs(sheet_ion[0.001] / small_k_law - 1) < 0.01

# Growth with vacuum height, and failure of the scalar bulk-charge recipe
area = np.sqrt(3) / 2 * main[0]**2
slope = (w_supercell(main[0], 30.0, STATIC)
         - w_supercell(main[0], 20.0, STATIC)) / 10
slope_law = COUL / (12 * area)
assert abs(slope / slope_law - 1) < 0.01
ratio = OPTICAL[0] / STATIC[0]
scalar = vertical(ratio * cinf, cinf)
gaps = []
for height in (6.0, 12.0):
    a, b = c_pair(main[0], height)
    gaps.append(abs(vertical(ratio * b, b) - vertical(a, b)))
assert gaps[0] > 0.1 and gaps[1] > gaps[0]

# Grid convergence
delta = vertical(c0, cinf)
fine = vertical(*c_pair(*main, h=STEP / 2))
assert abs(fine - delta) < 2e-3

# Sizes of neglected effects
wide = vertical(*c_pair(*main, width=0.20)) - delta
thick = 0.7
static_thick = (1 + (STATIC[0] - 1) * THICK / thick, STATIC[1], 1.0, thick)
optical_thick = (1 + (OPTICAL[0] - 1) * THICK / thick, OPTICAL[1], 1.0, thick)
thicker = vertical(*c_pair(*main, static_thick, optical_thick)) - delta
env_static, env_optical = 4.0, 2.0
oxide = vertical(w_isolated((STATIC[0], STATIC[1], env_static, THICK)),
                 w_isolated((OPTICAL[0], OPTICAL[1], env_optical, THICK))) - limit
temperature = 300.0
kt = sc.k * temperature / sc.e
density_cm2 = 1e12
carrier_admittance = COUL * density_cm2 * 1e-14 / kt
mobile = vertical(w_isolated(STATIC, carriers=carrier_admittance),
                  w_isolated(OPTICAL, carriers=carrier_admittance)) - limit
mass, valleys = 0.4, 3
states_cm2 = valleys * mass * sc.m_e * sc.k * temperature / (np.pi * sc.hbar**2) * 1e-4
release_iso = 0.5 * DQ**2 * (winf - w0)
broadening = np.sqrt(2 * release_iso * kt)
k, dk = radial_grid(WIDTH)
_, mid = response(k, STATIC, WIDTH, k)
field = COUL * np.sum(k**2 * dk * j1(k * LATTICE)
                      * np.exp(-(k * WIDTH)**2 / 2) * mid) / (2 * np.pi)
polarisation = sc.epsilon_0 * (STATIC[0] - OPTICAL[0]) * field * 1e9
born = 6.0
volume = np.sqrt(3) / 2 * LATTICE**2 * THICK * 1e-27
displacement = polarisation * volume / (born * sc.e) * 1e9

print(f"Charge number: {Q} -> {Q + DQ}")
print(f"Sheet thickness {THICK} nm, face smoothing {EDGE} nm")
print(f"Lattice constant {LATTICE} nm, charge width {WIDTH} nm")
print(f"Electronic constants: in-plane {OPTICAL[0]}, normal {OPTICAL[1]}")
print(f"Static constants: in-plane {STATIC[0]}, normal {STATIC[1]}")
print(f"e^2/eps_vacuum = {COUL:.4f} eV nm")
print(f"Main cell: side {main[0]:.2f} nm, height {main[1]} nm, area {area:.3f} nm^2")
print(f"Isolated W_static = {w0:.4f} eV, W_optical = {winf:.4f} eV")
print(f"Supercell W_static = {w0 - c0:.4f} eV, W_optical = {winf - cinf:.4f} eV")
print(f"C_static = {c0:.4f} eV, C_optical = {cinf:.4f} eV")
print(f"Vertical correction = {delta:.4f} eV = {delta * 1000:.1f} meV")
print(f"Final-state total-energy correction = {0.5 * Q**2 * c0 + delta:.4f} eV")
print(f"Isolated vertical electrostatic energy = {limit:.4f} eV")
print(f"Large-cell extrapolation of it = {extrapolated:.4f} eV")
print("Cell, height (nm): explicit-ion energy, correction, sum (eV)")
for repeat, height, raw, shift, total in table:
    print(f"  {repeat}x{repeat}, {height:.1f}: {raw:.4f}, {shift:.4f}, {total:.4f}")
print("Other recipes for the main-cell vertical correction:")
print(f"  all static: {0.5 * ((Q + DQ)**2 - Q**2) * c0:.4f} eV")
print(f"  all electronic: {0.5 * ((Q + DQ)**2 - Q**2) * cinf:.4f} eV")
print(f"  scalar bulk ionic charge: {scalar:.4f} eV")
print(f"Scalar-recipe error at height 6 nm: {gaps[0]:.3f} eV; 12 nm: {gaps[1]:.3f} eV")
print(f"Bulk ionic charge / defect charge (constants 10, 25) = {bulk_ion:.4f}")
print("Sheet ionic charge / defect charge at in-plane k:")
for kk, value in sheet_ion.items():
    print(f"  k = {kk} nm^-1: {value:.5f}")
print(f"Small-k law at 0.001 nm^-1: {small_k_law:.5f}")
print(f"Cubic Madelung number from direct sum = {madelung:.4f}")
print(f"Bulk C, cube {side} nm, constant {bulk_eps}: "
      f"sum {direct:.5f}, solver {solved:.5f} eV")
print(f"W growth with height: computed {slope:.4f}, law {slope_law:.4f} eV/nm")
print(f"Correction change on halving grid step = {(fine - delta) * 1000:.3f} meV")
print(f"Isolated relaxation energy after transition = {release_iso:.4f} eV")
print(f"Its finite-size correction = {0.5 * DQ**2 * (cinf - c0):.4f} eV")
print("Sizes of neglected effects:")
print(f"  charge width 0.20 nm: correction changes by {wide:.4f} eV")
print(f"  thickness {thick} nm, same sheet polarisability: {thicker:.4f} eV")
print(f"  surroundings {env_static} static, {env_optical} electronic, both sides:")
print(f"    isolated vertical energy changes by {oxide:.4f} eV")
print(f"  carriers {density_cm2:.0e} cm^-2, k-independent linear screening in both W, net: {mobile:.4f} eV")
print(f"  carrier density / thermal states (mass {mass}, {valleys} valleys) = "
      f"{density_cm2 / states_cm2:.3f}")
print(f"  classical thermal broadening at {temperature:.0f} K = {broadening:.4f} eV")
print(f"  static field at {LATTICE} nm = {field * 10:.2f} MV/cm")
print(f"  ionic polarisation there = {polarisation * 100:.2f} uC/cm2")
print(f"  ionic displacement (Born charge {born}) = {displacement:.5f} nm")
print("OK")
```

Running it gives:

```
Charge number: 1 -> 0
Sheet thickness 0.6 nm, face smoothing 0.05 nm
Lattice constant 0.36 nm, charge width 0.15 nm
Electronic constants: in-plane 10.0, normal 5.0
Static constants: in-plane 25.0, normal 6.0
e^2/eps_vacuum = 18.0951 eV nm
Main cell: side 2.16 nm, height 3.0 nm, area 4.041 nm^2
Isolated W_static = 0.7162 eV, W_optical = 1.3635 eV
Supercell W_static = 0.7428 eV, W_optical = 0.9969 eV
C_static = -0.0266 eV, C_optical = 0.3666 eV
Vertical correction = 0.2099 eV = 209.9 meV
Final-state total-energy correction = 0.1966 eV
Isolated vertical electrostatic energy = -0.0345 eV
Large-cell extrapolation of it = -0.0345 eV
Cell, height (nm): explicit-ion energy, correction, sum (eV)
  6x6, 2.0: -0.0892, 0.0548, -0.0345
  6x6, 3.0: -0.2443, 0.2099, -0.0345
  9x9, 3.0: -0.0822, 0.0478, -0.0345
  12x12, 4.0: -0.0667, 0.0322, -0.0345
Other recipes for the main-cell vertical correction:
  all static: 0.0133 eV
  all electronic: -0.1833 eV
  scalar bulk ionic charge: 0.0367 eV
Scalar-recipe error at height 6 nm: 0.804 eV; 12 nm: 2.126 eV
Bulk ionic charge / defect charge (constants 10, 25) = -0.6000
Sheet ionic charge / defect charge at in-plane k:
  k = 0.001 nm^-1: -0.00447
  k = 0.01 nm^-1: -0.04186
  k = 0.1 nm^-1: -0.25698
  k = 1.0 nm^-1: -0.52944
  k = 5.0 nm^-1: -0.58454
Small-k law at 0.001 nm^-1: -0.00447
Cubic Madelung number from direct sum = 2.8373
Bulk C, cube 3.0 nm, constant 10.0: sum 0.13468, solver 0.13468 eV
W growth with height: computed 0.3725, law 0.3732 eV/nm
Correction change on halving grid step = -0.001 meV
Isolated relaxation energy after transition = 0.3236 eV
Its finite-size correction = 0.1966 eV
Sizes of neglected effects:
  charge width 0.20 nm: correction changes by -0.0161 eV
  thickness 0.7 nm, same sheet polarisability: -0.0290 eV
  surroundings 4.0 static, 2.0 electronic, both sides:
    isolated vertical energy changes by 0.0943 eV
  carriers 1e+12 cm^-2, k-independent linear screening in both W, net: 0.0108 eV
  carrier density / thermal states (mass 0.4, 3 valleys) = 0.077
  classical thermal broadening at 300 K = 0.1294 eV
  static field at 0.36 nm = 6.04 MV/cm
  ionic polarisation there = 8.03 uC/cm2
  ionic displacement (Born charge 6.0) = 0.00562 nm
OK
```
